Electrothermal feedback and energy resolution of a transition-edge sensor

1. RESULT

A superconducting film is held inside its resistive transition by a fixed voltage. An absorbed photon heats it, its resistance rises, and its Joule heating falls. The drop in current is the signal. Two statements are derived.

Speed:
τ_eff = (C/G)/(1 + ℒ), ℒ = αP₀/(GT₀) = (α/n)[1 − (T_b/T₀)ⁿ].

Resolution, at strong feedback and with a cold bath:
ΔE = 2√(2 ln 2) · √(4kT₀²C √(n/2)/α).

The prefactor 2√(2 ln 2) = 2.355 turns the standard deviation of a Gaussian into its full width at half maximum.

2. MODEL AND CONVENTIONS

The setting is a Ti/Au bilayer on a silicon nitride membrane, treated as a model film.

Symbols:
T₀, T_b: operating temperature of the film, temperature of the bath
C: heat capacity of the film
R(T): resistance, a function of temperature alone, with R₀ = R(T₀)
α = d ln R/d ln T at T₀, positive
V, I₀ = V/R₀, P₀ = VI₀: bias voltage, current and Joule power at rest
k: Boltzmann constant
ω = 2πf: angular frequency

Heat flow through the membrane to the bath:
P_b = K(Tⁿ − T_bⁿ).
The conductance at the operating point is its slope:
G = dP_b/dT = nKT₀ⁿ⁻¹.
The natural time constant, without feedback, is τ = C/G.

Ideal voltage bias means that V is constant, with no series resistance and no inductance. The current readout adds no noise.

Loop gain. A rise δT changes the Joule power V²/R by −(αP₀/T₀)δT. It changes the heat flow to the bath by GδT. The ratio of the two magnitudes is
ℒ = αP₀/(GT₀). (1)
At rest the Joule power equals the heat flow, so P₀ = K(T₀ⁿ − T_bⁿ). Also GT₀ = nKT₀ⁿ. Division gives
ℒ = (α/n)(1 − bⁿ), b = T_b/T₀. (2)
Equation (1) will also be used in the form P₀ = ℒGT₀/α.

Noise convention. S(f) is a one-sided spectral density: its integral over f from 0 to ∞ is the variance. A white noise x(t) with one-sided density S has the correlation ⟨x(t)x(t′)⟩ = (S/2)δ(t − t′).

Johnson noise. The film resistance carries an internal electromotive force e(t) with density S_e = 4kT₀R₀.

Phonon noise. The heat flow fluctuates by a power p(t), counted positive into the film. The link is taken to carry two independent streams, one emitted by each end, each depending on the temperature of its emitter. In equilibrium at temperature T the total density is 4kT²G(T), with G(T) = nKTⁿ⁻¹, and the two streams are taken to share it equally. Each stream then contributes 2knKTⁿ⁺¹. With the ends at T₀ and T_b,
S_p = 2knK(T₀ⁿ⁺¹ + T_bⁿ⁺¹) = 4kT₀²G F, F = (1 + bⁿ⁺¹)/2. (3)
The noises p and e are independent. Both are white and Gaussian.

Small-signal equations. The current is I = (V + e)/R(T). To first order,
δI = e/R₀ − (αI₀/T₀)δT.
Multiplication by V and use of (1) give
VδI = I₀e − ℒGδT. (4)
The wires deliver the power VI to the film. The force e acts inside the film, so its work moves energy within the film and is not a further heat input. For a photon of energy E absorbed at the known time t = 0,
C dδT/dt = −GδT + VδI + p + Eδ(t). (5)
Equations (4) and (5) are the common starting point of both routes.

3. ROUTE A: FREQUENCY DOMAIN AND OPTIMAL WEIGHTING

Step A1: closed-loop response.
The Fourier convention is X(f) = ∫x(t)e^(−iωt)dt, so a time derivative becomes a factor iω. The transform of Eδ(t) is E. Insert (4) into (5):
[G(1 + ℒ) + iωC] δT = I₀e + p + E. (6)
The bracket equals G(1 + ℒ)(1 + iωτ_eff), with
τ_eff = C/[G(1 + ℒ)] = τ/(1 + ℒ). (7)
The factor 1/(1 + iωτ_eff) is the transform of a decay e^(−t/τ_eff)/τ_eff that starts at t = 0. Hence the pulse decays with the time constant τ_eff. This is the first statement.

Step A2: noise in the current.
Insert (6) into (4):
VδI = {(G + iωC)I₀e − ℒG(p + E)} / [G(1 + ℒ) + iωC].
The coefficient of e came from G(1 + ℒ) + iωC − ℒG = G + iωC. At ω = 0 the Johnson current is therefore reduced by the factor 1/(1 + ℒ): the current that e drives heats the film, and the heated film opposes that current.

Step A3: refer the noise to the input.
Divide VδI by the coefficient of E, which is known. The result is E + W(f), with
W = p − (1 + iωτ)I₀e/ℒ.
The closed-loop denominator has cancelled. Since p and e are independent, their densities add:
S_W = 4kT₀²GF + 4kT₀P₀(1 + ω²τ²)/ℒ²,
where I₀²R₀ = P₀ was used. Replace P₀ by ℒGT₀/α:
S_W = 4kT₀²G [F + (1 + ω²τ²)/(αℒ)]. (8)
The phonon part is flat. The Johnson part grows with frequency.

Step A4: combine the frequencies.
Take a record of long duration Θ around t = 0. Its frequencies are f = j/Θ with j = 1, 2, 3 and so on. At each one the referred amplitude is E + W, with ⟨|W|²⟩ = ΘS_W/2. The real part of W holds half of this variance, ΘS_W/4. The imaginary part is uncorrelated with the real part and carries no E. For Θ → ∞ different frequencies are uncorrelated.

Each frequency thus gives one unbiased estimate of E with variance ΘS_W/4. The linear unbiased combination of least variance weights each estimate by its inverse variance, and the inverse variances add:
1/σ² = Σ 4/(ΘS_W) → ∫₀^∞ 4 df/S_W. (9)

Step A5: do the integral.
Write S_W = A + Bω²τ², with
A = 4kT₀²G[F + 1/(αℒ)], B = 4kT₀²G/(αℒ).
Put x = ωτ, so df = dx/(2πτ). From ∫₀^∞ dx/(A + Bx²) = π/(2√(AB)) it follows that
1/σ² = (4/(2πτ)) · π/(2√(AB)) = 1/(τ√(AB)).
Hence σ² = τ√(AB). With τG = C,
σ² = [4kT₀²C/(αℒ)] √(1 + αℒF). (10)

If the Johnson term is removed, B = 0 and σ vanishes. Phonon noise alone sets no limit in this model: signal and phonon noise pass through the same response, and their ratio stays constant up to any frequency. The Johnson noise ends the usable band.

Step A6: strong feedback.
For αℒF ≫ 1 the 1 under the root in (10) drops out:
σ² ≈ 4kT₀²C √(F/(αℒ)).
Insert (2):
σ² ≈ (4kT₀²C/α) √(nF/(1 − bⁿ)). (11)
For a cold bath, b → 0, F → 1/2 and
σ² ≈ (4kT₀²C/α) √(n/2). (12)
The Gaussian full width is ΔE = 2√(2 ln 2) σ. This is the second statement.

4. ROUTE B: ENERGY BALANCE AND TWO OBSERVERS IN TIME

No spectrum and no frequency integral are used here. The photon energy is found as a jump in the heat content of the film. One estimate runs forward to the instant before absorption, another runs backward to the instant after it.

Step B1: the time constant from energy balance.
Leave the noise out. Just after absorption the temperature rise is E/C. At late times the film is back at T₀ and has kept no energy. Integration of (5) over the whole pulse gives
0 = E − G∫δT dt + ∫VδI dt.
By (4) without noise, VδI = −ℒGδT. Therefore
∫δT dt = E/[G(1 + ℒ)].
The film is a single energy store, and its net loss of power is proportional to δT. The decay is then exponential, and the time constant of an exponential is its area divided by its initial height:
τ_eff = {E/[G(1 + ℒ)]}/(E/C) = (C/G)/(1 + ℒ).
The same balance shows where the energy goes. The missing Joule heat is −∫VδI dt = Eℒ/(1 + ℒ). The additional heat that flows to the bath is the rest, E/(1 + ℒ).

Step B2: the current as a thermometer.
Let u = CδT be the excess heat content. Form from the measured current the quantity
z = −τVδI/ℒ.
By (4),
z = u − v, v = τI₀e/ℒ. (13)
So z reads the heat content with a white error v. Away from t = 0, equation (5) becomes
du/dt = −u/τ + VδI + p. (14)
The term VδI is known, since V is fixed and δI is recorded. The electrical feedback is thus a known input. The unknown drive in (14) is p.

The correlation strengths, half the one-sided densities, are
⟨p(t)p(t′)⟩ = qδ(t − t′), q = 2kT₀²GF,
⟨v(t)v(t′)⟩ = rδ(t − t′), r = 2kT₀P₀τ²/ℒ² = 2kT₀²Cτ/(αℒ).
The last form uses P₀ = ℒGT₀/α and Gτ = C. The ratio is q/r = αℒF/τ².

Step B3: forward observer, for u just before absorption.
For a linear system with constant coefficients, independent white noises of constant strength and a long record, the Kalman–Bucy theorem gives the least-variance linear estimate as an observer of constant gain g:
dû/dt = −û/τ + VδI + g(z − û).
The error ε = u − û obeys
dε/dt = −(1/τ + g)ε + p + gv.
The known input has dropped out. An error with decay rate λ, driven by white noise of strength D, has the stationary variance
D∫₀^∞ e^(−2λs)ds = D/(2λ).
Here D = q + g²r and λ = 1/τ + g, so
⟨ε²⟩ = (q + g²r)/[2(1/τ + g)].
A large gain lets in reading noise; a small gain leaves heat-flow noise uncorrected. Setting the derivative with respect to g to zero gives
2gr(1/τ + g) = q + g²r.
Two consequences follow. The least variance is rg, and g² + 2g/τ − q/r = 0. The positive root is
g₁ = −1/τ + μ, μ = √(1/τ² + q/r).
The variance of the estimate before absorption is σ₁² = rg₁.

Step B4: backward observer, for u just after absorption.
Read the later part of the record from its end towards t = 0. With s = −t, equation (14) is
du/ds = u/τ − VδI − p.
The observer is
dû/ds = û/τ − VδI + g(z − û),
and its error obeys
dε/ds = −(g − 1/τ)ε − p + gv.
For g > 1/τ an arbitrary starting error at the far end dies out. The variance is
⟨ε²⟩ = (q + g²r)/[2(g − 1/τ)].
The minimum requires g² − 2g/τ − q/r = 0, so
g₂ = 1/τ + μ, σ₂² = rg₂.
This variance is larger than σ₁².

Step B5: the jump.
The photon energy is E = u(0⁺) − u(0⁻). Its estimate is the backward result minus the forward result. Nothing is known about E beforehand, so neither half of the record helps the estimate made from the other half. The forward error contains noise from t < 0, the backward error noise from t > 0. White noise makes the two errors independent, and their variances add:
σ² = r(g₁ + g₂) = 2rμ. (15)
The terms −1/τ and 1/τ have cancelled.

Step B6: strong feedback.
For q/r ≫ 1/τ², μ ≈ √(q/r) and σ² ≈ 2√(qr). With a cold bath F → 1/2 and ℒ → α/n, so
q → kT₀²G, r → 2nkT₀²Cτ/α².
With Gτ = C the product is qr → 2n(kT₀²C/α)². Then
σ² ≈ 2√(2n) kT₀²C/α = (4kT₀²C/α)√(n/2),
which is (12). Without the limit, 2rμ = (2r/τ)√(1 + αℒF), which is (10).

Step B7: meaning of √(n/2).
Both observers forget old data at the rate μ, since 1/τ + g₁ = g₂ − 1/τ = μ. The pulse itself decays at the rate 1/τ_eff. The ratio of the rates is
μτ_eff = √(1 + αℒF)/(1 + ℒ).
For α → ∞ and a cold bath this tends to √(n/2). The factor in (12) is thus the pulse decay time divided by the memory time of the best estimator.

5. SATURATION ENERGY

Let the film rest at half its normal resistance, and let R rise along a straight line:
R = R₀(1 + αδT/T₀).
The normal value 2R₀ is reached at δT = T₀/α. If the photon heats the film before heat leaves it, the energy that does this is
E_sat = CT₀/α. (16)
Insert (16) into (12):
ΔE ≈ 2√(2 ln 2) · √(4√(n/2) · kT₀E_sat). (17)
At fixed n the resolution scales as √(kT₀E_sat). A lower heat capacity or a steeper transition sharpens the resolution and lowers the saturation energy together. At fixed E_sat and n, ΔE falls as √T₀.

The linear equations need E ≪ E_sat. With y = E/E_sat, the initial current is I₀/(1 + y), while the linear theory has I₀(1 − y). The difference is I₀y²/(1 + y), which is the fraction y/(1 + y) of the linear signal.

6. NUMBERS FOR A MODEL FILM

The film operates at T₀ = 0.09 K. The other parameters are assumed:
T_b = 0.03 K
n = 3
α = 100
C = 10⁻¹⁵ J/K
G = 10⁻¹² W/K

Bias and speed:
ℒ = 32.1, from (2)
P₀ = 2.89 × 10⁻¹⁴ W, from (1)
τ = 0.00100 s without feedback
τ_eff = 3.02 × 10⁻⁵ s with feedback
Share of the photon energy balanced by missing Joule heat: ℒ/(1 + ℒ) = 0.970

Resolution:
F = 0.506, from (3)
αℒF = 1620
ΔE = 0.0348 eV from (10)
ΔE = 0.0344 eV from the limit (12)
E_sat = 5.62 eV, from (16)

A photon of 0.5 eV lies below E_sat. It raises the film temperature by E/C = 8.01 × 10⁻⁵ K. Its energy is 14.4 times the full width ΔE from (10). The nonlinear fraction y/(1 + y) is 0.0817.

For comparison, a body of heat capacity C in equilibrium at T₀ has the energy variance kT₀²C. The model film has σ²/(kT₀²C) = 0.0502. The energy of one photon is thus found more finely than the equilibrium spread of the heat content. There is no conflict: the heat contents just before and just after absorption are both estimated from the record, so the spread of the heat content does not limit the estimate of the jump. By (15), σ² = 2√(r²/τ² + qr), which tends to 0 with the reading noise r at fixed q and τ.

The biased film does not have the equilibrium spread. By (6), its heat content u = CδT at rest decays at the rate λ = 1/τ_eff and is driven by white noise of strength D = 2kT₀²GF + 2kT₀P₀. Its variance D/(2λ) is kT₀²C(F + ℒ/α)/(1 + ℒ), which is 0.0250 kT₀²C.

7. WHAT EACH ROUTE ASSUMES

Common to both:
– One uniform temperature in the film, and instant conversion of the photon energy into heat.
– Resistance dependent on temperature alone; constant V; no series resistance, inductance or readout noise.
– Small signals, E ≪ E_sat, so that C, G, α and the noise strengths keep their values at rest.
– Johnson noise of equilibrium form at T₀; phonon noise from two independent streams, as in (3).
– Known arrival time, and one photon in a long record.
– For (12): αℒF ≫ 1 and T_b ≪ T₀. For the full width: Gaussian noise.

Route A in particular:
– Stationary noise, so that different frequencies are uncorrelated in a long record.
– A known response, by which the current can be divided at every frequency.
– White noise is not needed up to (9). Another stationary noise enters through S_W, and the integral is done anew.

Route B in particular:
– White noise in both p and v, so that the errors before and after absorption are independent.
– p independent of v, so that the two noise strengths add in D.
– A recorded current and a known V, so that the feedback power VδI can be entered as a known input.
– No prior knowledge of E, so that the two halves of the record are treated separately.